# Why double-layer structure alters apparent electrode kinetics: the Frumkin correction: test program

```python
"""Frumkin correction for metal deposition, tested and worked for copper.

Result under test: at fixed electrode potential E the double layer multiplies
the cathodic rate by exp((alpha - z) f phi2), and the apparent transfer
coefficient is alpha + (z - alpha) dphi2/dE.
z: ion charge number; alpha: transfer coefficient of the slow one-electron
step; f = e/kT; phi2: reaction-plane potential against bulk electrolyte;
V = E - E_pzc: electrode potential from zero charge; eta: overpotential.
Diffuse layer: monovalent salt, Gouy-Chapman; compact layer: capacitance C_H.
SI units inside; cathodic current is positive.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq

e, kB, eps0 = const.e, const.k, const.epsilon_0
NA, F = const.N_A, const.e * const.N_A
T = 298.15
kT = kB * T
f = e / kT

# Chosen inputs, rough values for copper on platinum in a water gap
eps = 78.0 * eps0
salt = 10.0              # mol/m^3, equal to mM
copper = 0.02            # mol/m^3
C_H = 0.20               # F/m^2
V_eq = -0.10             # V, equilibrium potential minus E_pzc
alpha, z = 0.5, 2
j00 = 0.3e-2             # A/m^2, exchange current density for phi2 = 0
gap = 100e-9             # m
D_cu, D_salt = 0.7e-9, 2.0e-9   # m^2/s
ion_size = 0.7e-9        # m
plane_shift = 0.3e-9     # m
adsorbed = -0.01         # C/m^2


def debye(c):
    return np.sqrt(eps * kT / (2 * e**2 * c * NA))


def diffuse_charge(phi, c):
    """Electrode charge balanced by the diffuse layer."""
    return np.sqrt(8 * eps * kT * c * NA) * np.sinh(f * phi / 2)


def plane_potential(V, c=salt, q_ads=0.0, charge=diffuse_charge):
    def balance(phi):
        return C_H * (V - phi) + q_ads - charge(phi, c)
    return brentq(balance, -0.6, 0.6, xtol=1e-14)


def potential_share(V, c=salt):
    """dphi2/dE from the two capacitances in series."""
    phi = plane_potential(V, c)
    C_D = eps / debye(c) * np.cosh(f * phi / 2)
    return C_H / (C_H + C_D)


def frumkin(phi, charge=z):
    return np.exp((alpha - charge) * f * phi)


def current(eta, phi):
    return j00 * frumkin(phi) * (np.exp(-alpha * f * eta)
                                 - np.exp((z - alpha) * f * eta))


def plane_potential_pde(V, c=salt):
    """Solve the Poisson-Boltzmann boundary-value problem numerically."""
    lam = debye(c)
    ratio = C_H * lam / eps

    def rhs(x, y):
        return np.vstack((y[1], np.sinh(y[0])))

    def ends(left, right):
        return np.array([left[1] + ratio * (f * V - left[0]), right[0]])

    x = 12 * np.linspace(0, 1, 250)**2
    guess = 0.4 * f * V * np.exp(-x)
    sol = solve_bvp(rhs, ends, x, np.vstack((guess, -guess)),
                    tol=1e-8, max_nodes=50000)
    assert sol.success
    return sol.y[0, 0] / f


# TEST: charge-balance root against the differential equation
for V in (-0.20, -0.10, 0.15):
    for c in (salt, 100.0):
        assert abs(plane_potential(V, c) - plane_potential_pde(V, c)) < 1e-6


# TEST: Frumkin slope from crossing free-energy parabolas (energies in kT)
def log_rate(v_metal, u2, charge, reorg=40.0):
    def before(q):
        return reorg * q**2 + charge * u2 - v_metal

    def after(q):
        return reorg * (q - 1)**2 + (charge - 1) * u2

    q_cross = brentq(lambda q: before(q) - after(q), -5, 6, xtol=1e-14)
    bulk_reactants = -v_metal      # ion in bulk, electron in metal
    return -(before(q_cross) - bulk_reactants)


h = 1e-3
for charge in (-2, 1, 2):
    for v, u in ((-3.0, -2.0), (2.0, 1.0)):
        slope_E = (log_rate(v + h, u, charge)
                   - log_rate(v - h, u, charge)) / (2 * h)
        slope_2 = (log_rate(v, u + h, charge)
                   - log_rate(v, u - h, charge)) / (2 * h)
        local_alpha = -slope_E
        assert abs(slope_2 - (local_alpha - charge)) < 1e-7


# TEST: net current law against steady state of both one-electron steps
def two_step_rate(eta, phi, fast=1e7, beta=0.4):
    x = f * (eta - phi)
    c_cu2 = np.exp(-2 * f * phi)
    gain = c_cu2 * np.exp(-alpha * x) + fast * np.exp((1 - beta) * x)
    loss = np.exp((1 - alpha) * x) + fast * np.exp(-beta * x)
    c_cu1 = gain / loss
    return c_cu2 * np.exp(-alpha * x) - c_cu1 * np.exp((1 - alpha) * x)


for eta in (-0.10, -0.03, 0.03):
    for phi in (-0.08, 0.0, 0.05):
        direct = two_step_rate(eta, phi)
        assert abs(direct / (current(eta, phi) / j00) - 1) < 1e-4
for phi in (-0.08, 0.05):          # equilibrium potential does not move
    eta_zero = brentq(lambda s: two_step_rate(s, phi), -0.05, 0.06)
    assert abs(eta_zero) < 1e-7

# TEST: apparent coefficient from numerically solved double layers
dV = 0.001
for V in (-0.20, -0.14):
    p_up, p_dn = plane_potential_pde(V + dV), plane_potential_pde(V - dV)
    for charge in (2, -2):
        # local concentration and local driving voltage, kept separate
        ln_up = -charge * f * p_up - alpha * f * (V + dV - p_up)
        ln_dn = -charge * f * p_dn - alpha * f * (V - dV - p_dn)
        measured = -(ln_up - ln_dn) / (2 * dV * f)
        formula = alpha + (charge - alpha) * potential_share(V)
        assert abs(measured - formula) < 2e-3


# TEST: limiting apparent coefficients in dilute and concentrated salt
def slope_from_roots(V, c, step=1e-4):
    a, b = plane_potential(V + step, c), plane_potential(V - step, c)
    return alpha + (z - alpha) * (a - b) / (2 * step)


assert abs(slope_from_roots(-0.01, 1e-5) - z) < 0.01
assert abs(slope_from_roots(-0.01, 1e7) - alpha) < 0.01

# Tafel analysis of synthetic data from the differential equation
etas = np.linspace(-0.10, -0.04, 7)
phis = np.array([plane_potential_pde(V_eq + s) for s in etas])
j_data = np.array([j00 * two_step_rate(s, p) for s, p in zip(etas, phis)])
j_forward = j_data / (1 - np.exp(z * f * etas))
fit = np.polyfit(f * etas, np.log(j_forward), 1)
alpha_fit, j0_fit = -fit[0], np.exp(fit[1])
phi_model = np.array([plane_potential(V_eq + s) for s in etas])
corrected = np.polyfit(f * (etas - phi_model),
                       np.log(j_forward) + z * f * phi_model, 1)
alpha_recovered = -corrected[0]
assert abs(alpha_recovered - alpha) < 1e-3
assert alpha_fit > alpha + 0.1

# Neglected effects at the largest overpotential of the example
eta_max = -0.10
V_max = V_eq + eta_max
phi_max = plane_potential(V_max)
j_max = current(eta_max, phi_max)
lam = debye(salt)


def profile(x):
    """Reduced potential f*phi at distance x, in Debye lengths."""
    return 4 * np.arctanh(np.tanh(f * phi_max / 4) * np.exp(-x))


ratio_plane = frumkin(profile(plane_shift / lam) / f) / frumkin(phi_max)
phi_ads = plane_potential(V_max, q_ads=adsorbed)
ratio_ads = frumkin(phi_ads) / frumkin(phi_max)


def crowding(phi, c):
    return 1 + 4 * ion_size**3 * c * NA * np.sinh(f * phi / 2)**2


def crowded_charge(phi, c):
    energy = 2 * eps * kT / ion_size**3 * np.log(crowding(phi, c))
    return np.sign(phi) * np.sqrt(energy)


phi_crowd = plane_potential(V_max, charge=crowded_charge)
ratio_crowd = (frumkin(phi_crowd) / crowding(phi_crowd, salt)
               / frumkin(phi_max))


def mixed_charge(phi, c):
    u = f * phi
    total = (c * np.expm1(-u) + copper * np.expm1(-2 * u)
             + (c + 2 * copper) * np.expm1(u))
    return np.sign(phi) * np.sqrt(2 * eps * kT * NA * max(total, 0.0))


phi_mixed = plane_potential(V_max, charge=mixed_charge)
ratio_mixed = frumkin(phi_mixed) / frumkin(phi_max)

# Copper depletion: integral formula against the Nernst-Planck equation
flux = j_max / (2 * F) * lam / (D_cu * copper)
length = gap / lam
integral = quad(lambda x: np.exp(2 * profile(x)), 0, length,
                points=[1, 5], epsabs=1e-10)[0]
depletion = flux * integral


def nernst_planck(x, c):
    return flux + 4 * c * np.sinh(profile(x) / 2)


ode = solve_ivp(nernst_planck, (length, 0), [1.0], rtol=1e-9, atol=1e-11)
c_plane = np.exp(-2 * f * phi_max) * (1 - depletion)
assert ode.success and abs(ode.y[0, -1] / c_plane - 1) < 1e-4
assert depletion < 0.3
conductivity = 2 * F**2 * D_salt * salt / (const.R * T)
ohmic = j_max * gap / conductivity


def bjerrum(eps_r):
    return e**2 / (4 * np.pi * eps_r * eps0 * kT)


eps_oxide, n_oxide = 3.9, 1e25
lam_oxide = np.sqrt(eps_oxide * eps0 * kT / (2 * e**2 * n_oxide))

print(f"temperature {T:.2f} K; kT/e {1e3/f:.2f} mV")
print(f"salt {salt:.1f} mM; Cu2+ {copper:.3f} mM; gap {gap*1e9:.0f} nm")
print(f"relative permittivity of water {eps/eps0:.0f}")
print(f"compact capacitance {C_H*100:.1f} uF/cm2")
print(f"E_eq - E_pzc {V_eq:.3f} V; alpha {alpha:.2f}; z {z}")
print(f"exchange current density at phi2=0: {j00*100:.3f} uA/cm2")
print(f"Debye length {lam*1e9:.3f} nm")
print(f"diffuse capacitance at zero charge {eps/lam*100:.2f} uF/cm2")
for eta in (-0.04, -0.07, -0.10):
    V = V_eq + eta
    phi = plane_potential(V)
    share = potential_share(V)
    print(f"eta {eta:.2f} V: E-E_pzc {V:.2f} V, phi2 {phi*1e3:.2f} mV")
    print(f"  concentration factor {np.exp(-z*f*phi):.2f}, "
          f"driving factor {np.exp(alpha*f*phi):.4f}")
    print(f"  Frumkin factor {frumkin(phi):.2f}, dphi2/dE {share:.4f}")
    print(f"  j without correction {current(eta, 0)*100:.3f} uA/cm2, "
          f"with {current(eta, phi)*100:.2f} uA/cm2")
    print(f"  apparent coefficient {alpha+(z-alpha)*share:.3f}; "
          f"for an anion z=-2: {alpha+(-2-alpha)*share:.3f}")
phi_eq = plane_potential(V_eq)
print(f"phi2 at equilibrium {phi_eq*1e3:.2f} mV")
print("exchange current density with double layer "
      f"{j00*frumkin(phi_eq)*100:.3f} uA/cm2")
print("Tafel fit, eta -0.10 to -0.04 V, reverse current removed:")
print(f"  fitted coefficient {alpha_fit:.3f}")
print(f"  fitted slope {1e3*np.log(10)/(f*alpha_fit):.1f} mV/decade; "
      f"intrinsic {1e3*np.log(10)/(f*alpha):.1f} mV/decade")
print(f"  extrapolated exchange current {j0_fit*100:.3f} uA/cm2")
print(f"  coefficient after Frumkin correction {alpha_recovered:.4f}")
salt_currents = []
for c in (10.0, 30.0, 100.0):
    phi = plane_potential(V_max, c)
    salt_currents.append(current(eta_max, phi))
    print(f"salt {c:.0f} mM, eta -0.10 V: phi2 {phi*1e3:.2f} mV, "
          f"j {salt_currents[-1]*100:.2f} uA/cm2")
assert salt_currents[0] > salt_currents[1] > salt_currents[2]
print("Neglected effects at eta -0.10 V (rate ratio to simple model):")
print(f"  plane {plane_shift*1e9:.1f} nm farther out: {ratio_plane:.3f}")
print(f"  adsorbed charge {adsorbed*100:.1f} uC/cm2: {ratio_ads:.3f}")
print(f"  ion size {ion_size*1e9:.1f} nm: {ratio_crowd:.3f}")
print(f"  copper in diffuse charge: {ratio_mixed:.3f}")
print(f"  copper depletion {depletion*100:.2f} % "
      f"(D {D_cu*1e4:.1e} cm2/s)")
print(f"  ohmic loss {ohmic*1e6:.2f} uV (salt D {D_salt*1e4:.1e} cm2/s)")
print("  field at reaction plane "
      f"{abs(diffuse_charge(phi_max, salt))/eps/1e8:.3f} MV/cm")
print(f"Bjerrum length in water {bjerrum(eps/eps0):.3e} m")
print(f"SiO2, permittivity {eps_oxide}, ions {n_oxide/1e6:.0e} cm^-3:")
print(f"  Bjerrum length {bjerrum(eps_oxide)*1e9:.2f} nm, "
      f"Debye length {lam_oxide*1e9:.3f} nm")
print("all tests passed")
```

Output:

```
temperature 298.15 K; kT/e 25.69 mV
salt 10.0 mM; Cu2+ 0.020 mM; gap 100 nm
relative permittivity of water 78
compact capacitance 20.0 uF/cm2
E_eq - E_pzc -0.100 V; alpha 0.50; z 2
exchange current density at phi2=0: 0.300 uA/cm2
Debye length 3.032 nm
diffuse capacitance at zero charge 22.78 uF/cm2
eta -0.04 V: E-E_pzc -0.14 V, phi2 -58.34 mV
  concentration factor 93.83, driving factor 0.3213
  Frumkin factor 30.15, dphi2/dE 0.3384
  j without correction 0.624 uA/cm2, with 18.82 uA/cm2
  apparent coefficient 1.008; for an anion z=-2: -0.346
eta -0.07 V: E-E_pzc -0.17 V, phi2 -67.97 mV
  concentration factor 198.54, driving factor 0.2664
  Frumkin factor 52.89, dphi2/dE 0.3040
  j without correction 1.166 uA/cm2, with 61.70 uA/cm2
  apparent coefficient 0.956; for an anion z=-2: -0.260
eta -0.10 V: E-E_pzc -0.20 V, phi2 -76.62 mV
  concentration factor 389.35, driving factor 0.2251
  Frumkin factor 87.65, dphi2/dE 0.2734
  j without correction 2.099 uA/cm2, with 184.02 uA/cm2
  apparent coefficient 0.910; for an anion z=-2: -0.184
phi2 at equilibrium -43.82 mV
exchange current density with double layer 3.875 uA/cm2
Tafel fit, eta -0.10 to -0.04 V, reverse current removed:
  fitted coefficient 0.957
  fitted slope 61.8 mV/decade; intrinsic 118.3 mV/decade
  extrapolated exchange current 4.513 uA/cm2
  coefficient after Frumkin correction 0.5000
salt 10 mM, eta -0.10 V: phi2 -76.62 mV, j 184.02 uA/cm2
salt 30 mM, eta -0.10 V: phi2 -58.39 mV, j 63.48 uA/cm2
salt 100 mM, eta -0.10 V: phi2 -40.17 mV, j 21.91 uA/cm2
Neglected effects at eta -0.10 V (rate ratio to simple model):
  plane 0.3 nm farther out: 0.570
  adsorbed charge -1.0 uC/cm2: 2.083
  ion size 0.7 nm: 0.982
  copper in diffuse charge: 0.960
  copper depletion 6.36 % (D 7.0e-06 cm2/s)
  ohmic loss 1.23 uV (salt D 2.0e-05 cm2/s)
  field at reaction plane 0.357 MV/cm
Bjerrum length in water 7.185e-10 m
SiO2, permittivity 3.9, ions 1e+19 cm^-3:
  Bjerrum length 14.37 nm, Debye length 0.526 nm
all tests passed
```
